# Why abrupt luminescence quenching in semi-insulating GaN hides the acceptor energy

To compute the free-hole density of a p-type GaN layer one needs the acceptor binding energy \(E_A\), which enters through an exponential. Suppose that the available data are the intensity of the acceptor luminescence against temperature, taken at one excitation power on another layer that contains the same acceptor but is not p-type. The decision is whether the slope of the logarithm of the intensity against \(1/kT\) may be inserted as \(E_A\). In a conductive n-type layer whose free-electron density and capture coefficients do not change with temperature it may, once quenching is well developed and \(\tfrac32kT\) has been subtracted from the slope. In a high-resistivity layer it may not: in the model crystal treated here the acceptor binds a hole by 0.35 eV, yet the slope read between 50 % and 5 % of the initial efficiency is 1.34 eV. The same crystal gives back 0.35 eV if one instead follows how the quenching temperature moves with excitation.

## Who holds the holes

The model has three kinds of centre. Radiative acceptors A have density \(N_A\). Deep nonradiative donors S have density \(N_S\). Shallow donors have density \(N_D\) and are taken as ionised throughout. Let \(a\) be the density of neutral acceptors, each holding a hole, and \(s\) the density of S centres that are positively charged, that is, empty of their electron. The free carrier densities are \(n\) and \(p\). Neutrality requires \(n+(N_A-a)=p+s+N_D\), or

\[
a+s=M+n-p,\qquad M=N_A-N_D .
\]

High resistivity means here \(0<M<N_S\). In the dark the acceptors take their missing electrons from S, so \(a\approx0\) and \(s\approx M\), and few free carriers remain.

Light creates electron–hole pairs at the rate \(G\) per volume. With capture coefficients \(C\), whose first index names the carrier and whose second names the centre,

\[
\begin{aligned}
\dot n&=G-C_{nA}na-C_{nS}ns,\\
\dot p&=G-C_{pA}p(N_A-a)+Qa-C_{pS}p(N_S-s),\\
\dot a&=C_{pA}p(N_A-a)-Qa-C_{nA}na,\\
\dot s&=C_{pS}p(N_S-s)-C_{nS}ns .
\end{aligned}
\]

The term \(C_{nA}na\) is the luminescence, and \(\eta=C_{nA}na/G\) is its efficiency. Thermal emission from S is neglected.

The release rate \(Q\) of a hole from a neutral acceptor follows from detailed balance. In equilibrium release equals capture, and \(p(N_A-a)/a=(N_v/g)e^{-E_A/kT}\), with \(N_v\) the effective density of valence states and \(g\) the acceptor degeneracy. Hence

\[
Q=C_{pA}\frac{N_v}{g}e^{-E_A/kT}.
\]

The capture coefficients are taken as independent of temperature. Since \(N_v\propto T^{3/2}\), the logarithmic slope of \(Q\) is

\[
E^*\equiv-\frac{d\ln Q}{d(1/kT)}=E_A+\tfrac32kT .
\]

This is the slope that a simple thermally activated loss would show. The apparent energy of the luminescence is defined correspondingly as \(E_{\rm app}=d\ln\eta/d(1/kT)\), positive when the light fades on heating.

Let S capture electrons far faster than A does, \(C_{nS}\gg C_{nA}\), and let hole capture favour A. At low temperature the light then reverses the dark occupation. Holes collect on A, where electrons are slow to find them, while S is promptly refilled with electrons: \(a\approx M\), \(s\ll M\). An S centre filled with an electron cannot take another. It is saturated, and its recombination rate is set by the arrival of holes.

## One balance, two outcomes

In the steady state the valence band receives holes at the rate \(G+Qa\), from light and from release, and loses them at the same rate by capture. With \(a\approx M\) the density of negative acceptors is \(N_A-M=N_D\), so the fraction captured by A is

\[
\eta_0=\frac{C_{pA}N_D}{C_{pA}N_D+C_{pS}N_S}.
\]

The remaining fraction goes to S, and each such hole consumes one electron there. The electrons not consumed at S recombine at A:

\[
\eta G=G-(1-\eta_0)(G+Qa)
\quad\Rightarrow\quad
\eta=\eta_0-(1-\eta_0)\frac{Qa}{G}. \tag{1}
\]

What happens on heating depends on how \(a\) responds.

In a conductive n-type crystal, \(N_D>N_A\), the density \(n\approx N_D-N_A\) is fixed by doping. Nearly all acceptors are negative, so \(N_A\) replaces \(N_D\) in \(\eta_0\). The definition of \(\eta\) gives \(a=\eta G/(C_{nA}n)\), and equation (1) becomes

\[
\eta=\frac{\eta_0}{1+z},\qquad z=\frac{(1-\eta_0)Q}{C_{nA}n}.
\]

Because \(z\) has the slope of \(Q\), \(E_{\rm app}=E^*z/(1+z)\), which stays below \(E^*\) and approaches it when \(z\gg1\). The excitation rate has cancelled, provided that neutral acceptors stay few compared with \(N_D-N_A\); at high power they do not, and \(n\) then rises with excitation. The loss limits itself: as the luminescence falls, fewer holes sit on A, so the total release rate \(Qa\) grows more slowly than \(Q\) and finally levels off.

In the high-resistivity crystal neutrality pins \(a\) at \(M\) as long as \(n,p,s\ll M\). The free electron density is now the quantity that adjusts, \(n=\eta G/(C_{nA}M)\). The stock of releasable holes does not shrink as the light fades, and equation (1) gives

\[
\eta=\eta_0-(1-\eta_0)\frac{QM}{G}. \tag{2}
\]

The efficiency falls linearly with \(Q\) and reaches zero at a finite temperature \(T_0\), where

\[
Q(T_0)M=\frac{\eta_0}{1-\eta_0}G=\frac{C_{pA}N_D}{C_{pS}N_S}G .
\]

At this point the hole flow into S, \((1-\eta_0)(G+QM)\), equals \(G\). Every photogenerated electron is needed to refill S, and above \(T_0\) the supply no longer suffices to keep S filled. This is the unsaturation. Inserting \(Q\) cancels \(C_{pA}\):

\[
\frac{N_v(T_0)}{g}e^{-E_A/kT_0}=\frac{N_DG}{C_{pS}N_SM}. \tag{3}
\]

Faster hole capture by A also means faster release, by detailed balance, and the threshold does not notice either. With \(q=Q(T)/Q(T_0)\), equation (2) reads

\[
\eta=\eta_0(1-q),\qquad E_{\rm app}=E^*\frac{q}{1-q}. \tag{4}
\]

The second relation follows because \(dq/d(1/kT)=-E^*q\). The apparent energy starts near zero, passes through \(E^*\) at half the initial efficiency, and grows without bound as \(T_0\) is approached. Within (4) the local slope equals \(E^*\) only at half the initial efficiency; elsewhere it depends on the point of the curve at which it is read.

At fixed temperature, multiplying (2) by \(G\) gives an emission rate

\[
\eta G=\eta_0(G-G_c),\qquad G_c=\frac{1-\eta_0}{\eta_0}QM .
\]

The same balance thus appears as a threshold in excitation.

## What rounds the corner

Equation (4) cannot hold down to zero efficiency, because it assumed \(s\ll M\). To remove that assumption, keep \(n,p\ll M\) but set \(a=M-s\). The electron balance gives

\[
n=\frac{G}{D},\qquad D=C_{nA}M+(C_{nS}-C_{nA})s,
\]

and the balance of S gives \(p=C_{nS}ns/[C_{pS}(N_S-s)]\). Put both into the balance of A, \(C_{pA}p(N_D+s)=(C_{nA}n+Q)(M-s)\), and divide by \(G(M-s)\):

\[
\frac{Q}{G}=\frac{hs-C_{nA}}{D},\qquad
h=\frac{C_{pA}C_{nS}(N_D+s)}{C_{pS}(N_S-s)(M-s)}. \tag{5}
\]

Two conclusions follow. First, \(s\), and with it \(\eta=C_{nA}(M-s)/D\), depends on temperature and excitation through the one ratio \(Q/G\). Second, the transition has no hysteresis. Differentiating (5) with respect to \(s\), the numerator of the derivative is

\[
(h+h's)D-(hs-C_{nA})(C_{nS}-C_{nA})
=hC_{nA}M+h'sD+C_{nA}(C_{nS}-C_{nA}),
\]

where the terms \(hs(C_{nS}-C_{nA})\) have cancelled. Since \(h\) increases with \(s\) for \(0<s<M<N_S\), every term is positive when \(C_{nS}>C_{nA}\). Each value of \(Q/G\) therefore belongs to one \(s\): the drop is steep but continuous.

Its steepness follows from an expansion for \(s\ll M\) and \(\eta\ll1\). Write \(h\approx h_0(1+cs)\) with

\[
h_0=\frac{C_{pA}C_{nS}N_D}{C_{pS}N_SM},\qquad
c=\frac1{N_D}+\frac1{N_S}+\frac1M .
\]

To leading order \(D=C_{nA}M/\eta\), so \(C_{nS}s=C_{nA}M(1/\eta-1)\). With \(h=h_0\), equation (5) becomes

\[
\frac QG=\frac{h_0}{C_{nS}}(1-\eta)-\frac{\eta}{M}.
\]

Here \(h_0/C_{nS}=Q(T_0)/G=\eta_0/[(1-\eta_0)M]\). Division by it gives \(q=1-\eta-\eta(1-\eta_0)/\eta_0=1-\eta/\eta_0\), which is (4) again. The term \(cs\) adds \(h_0cs^2/D\) to \(Q/G\), hence \(cs\,(C_{nS}s/D)\approx cs\) to \(q\), because \(C_{nS}s\approx D\) when \(\eta\ll1\). With \(s\approx C_{nA}M/(C_{nS}\eta)\),

\[
q=1-\frac{\eta}{\eta_0}+\frac{\varepsilon}{\eta},\qquad
\varepsilon=\frac{C_{nA}}{C_{nS}}\left(1+\frac M{N_D}+\frac M{N_S}\right). \tag{6}
\]

From \(dq/d\ln\eta=-(\eta/\eta_0+\varepsilon/\eta)\) and \(d\ln q/d(1/kT)=-E^*\),

\[
E_{\rm app}=\frac{E^*q}{\eta/\eta_0+\varepsilon/\eta}.
\]

Near the corner \(q\approx1\), and the denominator is smallest at \(\eta=\sqrt{\varepsilon\eta_0}\), where it equals \(2\sqrt{\varepsilon/\eta_0}\). The largest apparent energy is therefore, to leading order in \(\sqrt\varepsilon\),

\[
E_{\max}=\frac{E^*}{2}\sqrt{\frac{\eta_0}{\varepsilon}} .
\]

It measures mainly the ratio of the electron capture coefficients.

Far above \(T_0\) the ordinary slope returns. Now \(s\approx M\), nearly all recombination passes through S, and \(n=G/(C_{nS}M)\), \(p=G/[C_{pS}(N_S-M)]\). When release from A is much faster than its recombination, \(Qa=C_{pA}pN_A\), so

\[
\eta=\frac{C_{nA}na}{G}=\frac{C_{nA}C_{pA}N_AG}{C_{nS}C_{pS}M(N_S-M)Q}.
\]

The slope is \(E^*\), and the emission rate \(\eta G\) grows as \(G^2\). This tail is very weak, since \(\eta\) there is far below \(C_{nA}/C_{nS}\).

## Numbers for a model crystal

Take \(E_A=0.35\) eV, \(g=2\), a hole mass of \(0.8\,m_e\), \(N_A=1.0\times10^{18}\), \(N_D=7.0\times10^{17}\) and \(N_S=5.0\times10^{17}\) cm⁻³. Then \(M=3.0\times10^{17}\) cm⁻³. The capture coefficients are \(C_{pA}=10^{-6}\), \(C_{pS}=C_{nS}=10^{-7}\) and \(C_{nA}=10^{-12}\) cm³/s. Light of 325 nm at \(10^{-3}\) W/cm², absorbed with a coefficient of \(10^5\) cm⁻¹, gives \(G=1.636\times10^{20}\) cm⁻³s⁻¹ at the surface.

The branching is \(\eta_0=7.0/(7.0+0.5)=0.933\). The right side of (3) is

\[
\frac{7.0\times10^{17}\times1.636\times10^{20}}{10^{-7}\times5.0\times10^{17}\times3.0\times10^{17}}=7.6\times10^{9}\ {\rm cm^{-3}} .
\]

With \(N_v(T_0)=9.8\times10^{18}\) cm⁻³ this requires \(E_A/kT_0=\ln(4.9\times10^{18}/7.6\times10^{9})=20.3\), so \(kT_0=17.3\) meV and \(T_0=200.3\) K. The full balance, with \(n\) and \(p\) retained in neutrality, has its steepest point at the same temperature to the digits given.

Around \(T_0\) the full balance shows the change of regime. At 20 K below, \(\eta=0.85\) and a fraction \(1.1\times10^{-6}\) of the S centres is empty of electrons. At 10 K above, \(\eta=1.3\times10^{-5}\) and the fraction is 0.26, while \(n\) has fallen from \(4.6\times10^{14}\) to \(1.3\times10^{10}\) cm⁻³. If hole release is switched off at the higher temperature and all else is kept, \(\eta\) is 0.933. Release is thus the cause of the quenching in this model. Integration of the four rate equations in time, at \(T_0\) and 10 K to either side, leads to the same steady state from the dark and from the inverted occupation.

For the largest slope, \(\varepsilon=10^{-5}(1+0.43+0.60)=2.03\times10^{-5}\) and \(E^*=0.376\) eV, so

\[
E_{\max}=0.188\ {\rm eV}\times\sqrt{0.933/2.03\times10^{-5}}=40.3\ {\rm eV}.
\]

The full balance gives 40.2 eV, at \(\eta=4.3\times10^{-3}\). Such a number plainly cannot be a binding energy in GaN. A moderate value is more deceptive. Between efficiencies \(f_1\eta_0\) and \(f_2\eta_0\), equation (4) has \(q=1-f\), and with \(E^*\) held constant over the interval

\[
E_{\rm app}=E^*\,\frac{\ln(f_1/f_2)}{\ln[(1-f_2)/(1-f_1)]}.
\]

From 50 % to 5 % this is \(0.376\times2.303/0.642=1.35\) eV; the full balance gives 1.34 eV. Over the next decade, from 5 % to 0.5 %, the full balance gives 17 eV. A straight line fitted to part of such a curve reports chiefly which part was chosen.

Changing \(N_D\) alone to \(1.1\times10^{18}\) cm⁻³ makes the crystal n-type. Its largest slope between 180 and 380 K is then 0.396 eV. After subtraction of \(\tfrac32kT\) the local slope is 0.31 eV where 10 % of the initial efficiency remains and 0.34 eV where 2 % remains, which shows how far quenching must have developed. This holds with all shallow donors ionised. If their level lies 30 meV below the conduction band, \(n\) rises on heating, and because \(z\propto Q/n\) the slope is reduced: at 380 K, after subtraction of \(\tfrac32kT\), it is 0.30 eV instead of 0.35 eV, and where 2 % of the initial efficiency remains it is 0.29 eV. Common shallow donors in GaN are about this deep, so at this doping the constancy of \(n\) cannot be taken for granted. A hundredfold increase in power, from \(10^{-5}\) to \(10^{-3}\) W/cm², moves its half-quenching temperature by 0.1 K. In the high-resistivity crystal the same increase moves the steepest point from 165.1 to 200.3 K. At much higher power the n-type crystal shifts too, because photoelectrons are then no longer few beside the electrons supplied by doping before quenching sets in. Between 0.1 and 1 W/cm² its half-quenching temperature rises by about 10 K with all shallow donors ionised, and by 14 to 40 K if their level is 30 meV deep; the latter figure depends strongly on the low temperature at which the initial efficiency is read, here varied from 180 down to 60 K. Read as in the next section, these shifts would give about 1.4 eV in the first case and anything from 0.9 down to 0.4 eV in the second, so the shift does not measure the binding energy there.

## Where the binding energy can be read

Equation (3) can be written as

\[
\ln\frac{G}{T_0^{3/2}}={\rm const}-\frac{E_A}{kT_0},
\]

with densities and capture coefficients fixed. Raising the power from \(10^{-5}\) to \(10^{-2}\) W/cm² moves the steepest point from 165.1 to 223.9 K. The change in \(1/kT_0\) is 18.43 eV⁻¹. The change in \(\ln G\) is 6.91, and 6.45 after subtraction of \(\tfrac32\ln(223.9/165.1)=0.46\). The quotients are 0.375 eV without the temperature correction and 0.350 eV with it. A fit to four powers gives the same values.

The steepest point is not essential. By (5) a given efficiency belongs to a given \(Q/G\), so the temperature at which the light has fallen to a chosen fraction shifts by the same law. Relative powers suffice, and a constant reflection loss drops out. The rule holds for \(n,p\ll M\) and temperature-independent coefficients. Between 0.1 and 1 W/cm², where \(n\) is no longer small against \(M\) before quenching, the shift of the half-quenching point would give 0.47 eV with all shallow donors ionised and, with their level 30 meV deep, between 0.34 and 0.52 eV as the temperature at which the initial efficiency is read goes from 60 to 180 K. If \(C_{pS}\) grew in proportion to \(T\), the fitted energy would rise by \(kT_0\), about 17 meV.

Absorption makes \(G\) fall with depth as \(G_0e^{-\alpha z}\), and each depth has its own threshold. If carriers recombine where they are created, the signal from a layer much thicker than \(1/\alpha\) is, using \(dz=-dG/(\alpha G)\),

\[
I=\int_0^\infty\eta G\,dz=\frac{\eta_0}{\alpha}\int_{G_c}^{G_0}\left(1-\frac{G_c}{G}\right)dG .
\]

Relative to its low-temperature value \(\eta_0G_0/\alpha\) this is

\[
1-x+x\ln x,\qquad x=\frac{G_c}{G_0}=\frac{Q(T)}{Q(T_0)},
\]

with \(T_0\) now the surface value. Deep layers quench first, and the drop is softened. The 50 % and 5 % points lie at 185.9 and 197.1 K, and the apparent energy between them is 0.65 eV instead of 1.34 eV. Carrier transport raises this value. Hole diffusion alone, with a coefficient of 0.5 to 2 cm²/s, gives about 0.7 eV. The electron density also varies with depth, and the field that keeps the electron and hole currents equal drives holes inward; with this drift included the estimate is 0.9 to 1.0 eV, surface recombination being neglected. Any of these values could pass for a deep level, yet the acceptor is unchanged. Without transport the signal depends on \(x\) alone, so the shift with power still yields \(E_A\). It also does so with transport included, provided that the diffusion coefficients do not change with temperature.

The parameters lie in the regime of Zn-doped semi-insulating GaN, for which a binding energy of roughly 0.35 to 0.4 eV is a fair value. The density and capture coefficients of S are assumptions, since S is not identified with a particular defect. A tenfold smaller \(C_{pS}\) acts in (3) like a tenfold larger \(G\), which moves \(T_0\) from 200 to 224 K. Real layers break the assumption of uniformity. Besides the absorption profile, the random charges of a compensated crystal produce potential fluctuations estimated here at 30 meV, or 17 K on the scale of \(T_0\); how much of this shifts the threshold and how much broadens it is not settled by the model. A surface reflection of 20 % lowers \(T_0\) by 2 K. At 20 K below \(T_0\), neutral shallow donors amount to 1.4 % of \(M\) if their level is 30 meV deep. Their number grows with power and on cooling: together with the free electrons they reach 14 % of \(M\) at 0.01 W/cm² and 180 K, and 15 % at \(10^{-3}\) W/cm² and 100 K. The free electrons alone reach a tenth of \(M\) only near 0.06 W/cm². The assumption \(a\approx M\) therefore weakens first through the shallow donors, although at these two points the efficiency changes by less than 1 %. The numerical output lists the remaining estimates, which are much smaller.

For the hole-density calculation, then, a slope taken at one power is usable if the measured layer is known to be conductive n-type, its electron density under the light used and the capture coefficients are constant over the temperature range used and the efficiency has fallen to about 2 % of its initial value or less, provided that \(\tfrac32kT\) at the temperature of the measurement is first subtracted. The energy serves for a p-type layer with the same acceptor only as far as the binding energy is the same there. Charged centres lower it: a rough Coulomb estimate, proportional to the cube root of the density of ionised acceptors, gives 35 meV at \(10^{18}\) cm⁻³ and 75 meV at \(10^{19}\) cm⁻³. The ionised density counts, not the total. In an uncompensated layer with \(10^{19}\) cm⁻³ acceptors only about \(10^{16}\) cm⁻³ are ionised at room temperature, so the lowering is about 8 meV and the hole density rises by a factor of about 1.2. In a strongly compensated layer the lowering is larger. The densities of ionised acceptors in the measured layer and in the p-type layer should therefore be compared before the energy is carried over. In the high-resistivity crystal itself the dark hole density is set by the level of S, not by \(E_A\). If the measured layer is known to be of high resistivity and its quenching temperature moves strongly with power, the energy to insert is the one obtained from that movement, under the conditions stated above.

## Table of computed values

```
EA 0.35 eV; degeneracy g 2; hole mass 0.8 m_e
NA 1.0e+18, ND 7.0e+17, NS 5.0e+17, M 3.0e+17 cm^-3
CpA 1e-06, CnA 1e-12 cm^3/s
CpS 1e-07, CnS 1e-07 cm^3/s
wavelength 325 nm; absorption 1e+05 cm^-1
power 1e-03 W/cm^2 gives G 1.636e+20 cm^-3 s^-1
low-T efficiency eta0 0.9333
T0 formula 200.28 K; steepest point, full model 200.28 K
Nv(T0) 9.795e+18 cm^-3; Q(T0) 7.635e+03 s^-1
kT0 17.26 meV; E* at T0 0.3759 eV
T-T0 (K), T (K), eta, n (cm^-3), p (cm^-3), S+/NS:
 -40  160.28 9.290e-01 5.06e+14 2.32e+08 4.59e-07
 -20  180.28 8.491e-01 4.62e+14 4.94e+08 1.07e-06
 -10  190.28 6.351e-01 3.46e+14 1.19e+09 3.45e-06
  -2  198.28 1.837e-01 1.00e+14 2.67e+09 2.67e-05
   0  200.28 4.328e-03 2.37e+12 3.26e+09 1.38e-03
   2  202.28 8.716e-05 5.30e+10 3.49e+09 6.17e-02
  10  210.28 1.311e-05 1.26e+10 4.42e+09 2.60e-01
largest relative error of linear law 1.6e-03
time evolution vs balance, relative 1.1e-09
eta at T0+10 K with hole release off 0.9333
epsilon 2.029e-05; eta at steepest point 4.31e-03
largest slope: full 40.23 eV, formula 40.31 eV
T at 50, 5, 0.5 % of eta0: 194.09, 199.82, 200.28 K
apparent energy 50 to 5 %: 1.344 eV, formula 1.348 eV
apparent energy 5 to 0.5 %: 17.21 eV
power 1e-05 W/cm^2: steepest point 165.14 K
power 1e-04 W/cm^2: steepest point 181.07 K
power 1e-03 W/cm^2: steepest point 200.28 K
power 1e-02 W/cm^2: steepest point 223.86 K
EA from shift: raw 0.3747 eV, T^1.5 corrected 0.3500 eV
steepest point shift for CpA x3: -0.000 K
n-type, ND 1.1e+18 cm^-3: largest slope 0.3963 eV
n-type half-quench at 1e-5, 1e-3 W/cm^2: 268.91, 269.02 K
at 300 K: eta 2.30e-08, slope 0.3881 eV
depth-averaged T at 50, 5 %: 185.92, 197.07 K
depth-averaged apparent energy 0.652 eV
depth mesh 300 to 600, relative shift 4.9e-06
potential fluctuation 29.9 meV, T0 scale 17.1 K
reflection 0.198: T0 change -2.00 K
neutral shallow donors / M at T0-20 K: 1.4e-02
band-to-band share at T0-20 K: 1.4e-07
degeneracy n/Nc at T0-20 K: 4.4e-04
tunnelling A to S 3.9e-06 s^-1; S hole emission 6.7e-14 s^-1
capture CpS ~ T^1 would shift fitted energy by 17.3 meV
dark holes at 300 K, S level 1.0 eV: 4.3e+02 cm^-3
power at which n reaches 0.1 M: 5.89e-02 W/cm^2
```
